# Why omitting the core density exaggerates exchange splitting in pseudopotentials

## The form of the exchange field

Two arguments fix how the exchange splitting depends on density. In a local approximation, exchange has no length scale other than the one set by the density $n$. An exchange potential is a Coulomb energy, inversely proportional to a length, so it must scale as $n^{1/3}$. In addition, interchanging up and down spins reverses the difference between the two spin potentials. This difference is therefore odd in the spin density $m=n_\uparrow-n_\downarrow$. With $\zeta=m/n$,

$$
B_x\equiv v_{x\downarrow}-v_{x\uparrow}=n^{1/3}G(\zeta),\qquad G(-\zeta)=-G(\zeta).
$$

For weak polarization $G\propto\zeta$, so $B_x\propto m\,n^{-2/3}$. A given spin density produces a weaker field when it sits in a larger total density, and an unpolarized core supplies such a density without adding to $m$.

Let $n_v$ and $n_c$ be the valence and core densities, with the core unpolarized and $0<m\le n_v$. The correct and core-free polarizations are

$$
\zeta_t=\frac{m}{n_v+n_c},\qquad \zeta_v=\frac{m}{n_v},\qquad
\frac{\zeta_v}{\zeta_t}=1+q,\qquad q=\frac{n_c}{n_v}.
$$

What is overestimated here is the polarization passed to the functional. The integrated moment of an atom with prescribed occupations does not change.

## How large the local error can be

Hartree atomic units are used, with main results also in eV. The function $G$ follows from the spin-scaling relation for exchange,

$$
E_x[n_\uparrow,n_\downarrow]=\tfrac12E_x[2n_\uparrow]+\tfrac12E_x[2n_\downarrow],\qquad
E_x[n]=-\tfrac34k\int n^{4/3}\,d^3r,\qquad k=\left(\frac3\pi\right)^{1/3}.
$$

Differentiating with respect to one spin density gives

$$
v_{x\sigma}=-\tfrac12\cdot\tfrac34k\cdot\tfrac43(2n_\sigma)^{1/3}\cdot2=-k(2n_\sigma)^{1/3}.
$$

Since $2n_\uparrow=n+m$ and $2n_\downarrow=n-m$,

$$
B_x=k\left[(n+m)^{1/3}-(n-m)^{1/3}\right]
=k\,m\,n^{-2/3}h(\zeta),
$$

$$
h(\zeta)=\frac{(1+\zeta)^{1/3}-(1-\zeta)^{1/3}}{\zeta}.
$$

The even powers cancel in the numerator of $h$ and the odd ones double. The coefficient of $\zeta^j$ in $(1+\zeta)^{1/3}$ is

$$
\frac{1}{j!}\,\frac13\left(\frac13-1\right)\cdots\left(\frac13-j+1\right).
$$

It contains $j-1$ negative factors, an even number when $j$ is odd, so every surviving coefficient is positive:

$$
h(\zeta)=\frac23+\frac{10}{81}\zeta^2+\cdots .
$$

Hence $h$ rises from $2/3$ at $\zeta=0$ to $2^{1/3}$ at $\zeta=1$. At fixed $m$, the ratio of the core-free field to the correct one is

$$
R_x=\frac{m\,n_v^{-2/3}h(\zeta_v)}{m\,(n_v+n_c)^{-2/3}h(\zeta_t)}
=(1+q)^{2/3}\frac{h(\zeta_v)}{h(\zeta_t)}.
$$

Because $\zeta_v\ge\zeta_t$, the last quotient is at least 1. It cannot exceed $2^{1/3}/(2/3)$. Therefore

$$
(1+q)^{2/3}\le R_x\le \frac32\,2^{1/3}(1+q)^{2/3}.
$$

The field is thus overestimated wherever $q>0$, but in general not by the same factor as the polarization. For weak polarization $R_x$ tends to $(1+q)^{2/3}$, which is smaller than $1+q$. For a fully polarized valence density with $q=1/2$,

$$
R_x=\frac{2^{1/3}}{2.5^{1/3}-0.5^{1/3}}\approx2.24,
$$

which is larger than $1+q=1.5$. When $q\to0$, $R_x\to1$, but the approach is slow for a fully polarized valence density: at $q=0.01$, omitting the core still overestimates the exchange field by about 20%.

These bounds concern exchange. Correlation does not obey the same scaling. For the full LSDA field, the overestimate was tested numerically on the manganese densities below, at grid points with $n_v>10^{-3}$ bohr$^{-3}$. It is not claimed here for every possible density.

## Why unscreening does not remove the error

Suppose the ionic potential is generated from an unpolarized reference atom with valence density $n_{v0}$. Before any smoothing of the orbitals, the reference potential is

$$
v_{\rm eff}^0=-\frac Zr+v_H[n_c]+v_H[n_{v0}]+v_{xc}[n_{v0}+n_c,0],
$$

where the second argument of $v_{xc}$ is the spin density. Unscreening with the valence density alone gives

$$
\begin{aligned}
v_{\rm ion}&=v_{\rm eff}^0-v_H[n_{v0}]-v_{xc}[n_{v0},0]\\
&=-\frac Zr+v_H[n_c]+\left\{v_{xc}[n_{v0}+n_c,0]-v_{xc}[n_{v0},0]\right\}.
\end{aligned}
$$

The term in braces stores the effect of the core on xc at the reference. In a later calculation the xc part of the potential for spin $\sigma$ is

$$
v_{xc,\sigma}[n_v,m]+\left\{v_{xc}[n_{v0}+n_c,0]-v_{xc}[n_{v0},0]\right\},
$$

whereas $v_{xc,\sigma}[n_v+n_c,m]$ is required. The two agree at $n_v=n_{v0}$, $m=0$. Once the atom is polarized, the braces are the same for both spins and cancel from $v_\downarrow-v_\uparrow$. What remains is the field evaluated at $m/n_v$. If $v_{xc}$ were linear in the densities, the stored term would suffice; the error comes from its nonlinearity.

## From the local field to levels and energies

To first order, the two spin levels built from the same normalized 3d orbital $\phi$ differ by

$$
\Delta=\varepsilon_\downarrow-\varepsilon_\uparrow=\int|\phi|^2B_{xc}\,d^3r .
$$

The core therefore matters only where it overlaps the orbital carrying the moment, although the amount of overlap does not by itself measure the effect.

The same error enters the total energy. Let $M$ be the 3d moment, with occupations $f_\uparrow=(5+M)/2$ and $f_\downarrow=(5-M)/2$. Janak's theorem, $\partial E/\partial f_\sigma=\varepsilon_\sigma$ for an orbital in the self-consistent field, gives

$$
\frac{dE}{dM}=\frac12\varepsilon_\uparrow-\frac12\varepsilon_\downarrow=-\frac{\Delta}{2}.
$$

If the splitting grows linearly, $\Delta=IM$, integration from zero yields $E(M)-E(0)=-IM^2/4$. Too large a splitting thus means too large an energy gain on polarization.

In a solid that is free to choose its moment, this has a further consequence. When the 3d level is broadened into a band, moving electrons from the minority to the majority band also costs band energy, and the slope is this cost minus $\Delta/2$. Suppose the correct energy has its minimum at a nonzero moment below saturation, where the two terms balance, so that the correct slope is zero there while $\Delta>0$. (At $M=0$ the splitting vanishes in both treatments, and a saturated moment cannot grow, so the argument does not cover those cases.) If omitting the core changes only the exchange contribution, the slope there becomes negative, and the minimum shifts toward a larger moment.

## Size of the effect in the manganese atom

Manganese, $3d^5\,4s^2$, is convenient because at $M=5$ its five 3d electrons completely fill the majority-spin shell, and a filled shell is spherical. For smaller $M$ the fractional occupations are spread equally over the five 3d orbitals, which keeps the density spherical. The calculation is nonrelativistic LSDA with Slater exchange and VWN correlation. The core is $1s^2\,2s^2\,2p^6\,3s^2\,3p^6$. The true valence orbitals are kept, including their nodes, so the comparison isolates the treatment of the core in xc. A particular pseudopotential has different valence densities inside its cutoff radii, and its error will differ from the values given here.

First, the densities are fixed at those of the unpolarized atom, and $m=5|\phi|^2$ is assigned to the 3d shell. The fields $B$ include correlation.

| $r$ (bohr) | $q$ | $m/n_v$ | $m/(n_v+n_c)$ | $B$, core omitted (hartree) | $B$, core kept (hartree) |
|---:|---:|---:|---:|---:|---:|
| 0.50 | 2.76 | 0.97 | 0.26 | 0.717 | 0.238 |
| 0.99 | 2.25 | 1.00 | 0.31 | 0.518 | 0.172 |
| 1.48 | 0.91 | 0.90 | 0.47 | 0.218 | 0.135 |
| 2.94 | 0.01 | 0.24 | 0.24 | 0.021 | 0.021 |

At 0.99 bohr, $q=0.655/0.291=2.25$. The polarization is too large by the factor 3.25, and the field by $0.518/0.172=3.0$. This field ratio includes correlation; for exchange alone it is about 3.6, between the bounds of 2.2 and 4.1. At 2.94 bohr the core has almost vanished and the two fields nearly coincide.

Averaged over $|\phi|^2$, the polarization is 0.87 without the core and 0.33 with it. The corresponding first-order splittings are 0.423 hartree (11.5 eV) and 0.153 hartree (4.2 eV). Omission multiplies the splitting by $11.50/4.17=2.8$.

Next, the orbitals are allowed to respond. Three treatments are compared: all electrons relaxed, the core frozen but kept in xc, and the core omitted from xc. The "field average" is $\int|\phi_\uparrow|^2(v_\downarrow-v_\uparrow)\,d^3r$, taken with the self-consistent majority 3d orbital. The spin energy is $E(M)-E(0)$. All energies are in eV.

| $M$ | Treatment | $\varepsilon_\downarrow-\varepsilon_\uparrow$ | Field average | Spin energy |
|---:|---|---:|---:|---:|
| 1 | all-electron | 0.85 | 0.86 | −0.21 |
| 1 | core kept | 0.85 | 0.85 | −0.21 |
| 1 | core omitted | 1.95 | 2.00 | −0.49 |
| 5 | all-electron | 4.21 | 4.34 | −5.30 |
| 5 | core kept | 4.18 | 4.31 | −5.27 |
| 5 | core omitted | not bound | 12.45 | −12.23 |

At $M=1$, omission raises the eigenvalue splitting by 1.09 eV, or 128% of the all-electron value. The linear estimate of the spin energy, $-\Delta/4$, gives −0.21 eV for the all-electron atom and −0.49 eV without the core, in agreement with the table.

At $M=5$ the core-free minority 3d eigenvalue is +0.22 eV, and its mean radius in the 30 bohr box is 6.1 bohr, against 1.3 bohr in the all-electron atom. No bound minority 3d level is found. The eigenvalue and radius of such an unbound state depend on the position of the wall, so the printed eigenvalue difference of 9.6 eV should not be read as an exchange splitting.

The field average uses the compact majority orbital and remains meaningful. It is also an upper bound on the eigenvalue difference. The minority level is the lowest d state of its Hamiltonian $H_\downarrow$, so the variational principle gives

$$
\varepsilon_\downarrow\le\langle\phi_\uparrow|H_\downarrow|\phi_\uparrow\rangle
=\varepsilon_\uparrow+\int|\phi_\uparrow|^2(v_\downarrow-v_\uparrow)\,d^3r .
$$

By this measure the error at $M=5$ is $12.45-4.34=8.1$ eV, or 187% of the all-electron field average. The spin-energy gain is too large by $12.23-5.30=6.9$ eV.

Keeping the frozen core in xc changes the field average by −0.03 eV, or −0.7%, relative to the all-electron atom. Freezing the core and neglecting its own polarization, taken together, therefore contribute little here; leaving its density out of xc causes the large error. These errors are measured against all-electron LSDA, not experiment. The accompanying program tests the exchange bounds, the slope relation $dE/dM=-\Delta/2$ (for the xc energy at fixed densities, and self-consistently at $M=1$ with the core kept and omitted) and the comparison of treatments. It also checks the radial solver against a Gaussian-basis calculation of the $\mathrm{Mn}^{2+}$ ion.

## What to do

Unscreen with the core included in xc,

$$
v_{\rm ion}=v_{\rm eff}^0-v_H[n_{v0}]-v_{xc}[n_{v0}+n_c,0],
$$

and add the same $n_c$, half to each spin, whenever the xc energy or potential is evaluated. Do not add $n_c$ to the valence Hartree density, because its electrostatic potential is already in $v_{\rm ion}$.

In a molecule or solid, the core density moves with its nucleus at $\mathbf R$. Since $\partial n_c/\partial\mathbf R=-\nabla n_c$, the explicit dependence of $E_{xc}$ on $\mathbf R$ contributes the force

$$
\mathbf F_c=-\int\frac{v_{xc\uparrow}+v_{xc\downarrow}}2\frac{\partial n_c}{\partial\mathbf R}\,d^3r
=\int\frac{v_{xc\uparrow}+v_{xc\downarrow}}2\nabla n_c\,d^3r .
$$

A sharply peaked core density is costly to represent on a uniform grid. A partial core replaces it by a smooth function inside a radius $r_0$ and leaves it unchanged outside. The effect on the exchange field follows from

$$
\frac{\partial B_x}{\partial n}\bigg|_m=\frac k3\left[(n+m)^{-2/3}-(n-m)^{-2/3}\right]<0\qquad(0<m<n).
$$

Where the partial core lies below the true one, some overestimate of the exchange field remains. In manganese the core still reduces the field by a factor of three at 0.5 bohr, so $r_0$ should not be chosen from grid cost alone. A direct check is to compute $\int|\phi|^2B_{xc}\,d^3r$ with the partial and full cores, and to reduce $r_0$ until the difference is acceptable.

The correction assumes an unpolarized, frozen core. If the core polarizes appreciably or changes shape with the chemical environment, the shells responsible should be treated as valence. The bounds above are specific to local exchange; a functional that also depends on density gradients needs its own numerical comparison.

## Output of the numerical check

The listing is left out here. The program's output:

```
Mn atom: Z = 25  grid order 120  box radius 30.0 bohr
1 hartree = 27.21139 eV
reference 3d, 4s levels: -0.2665, -0.1911 hartree
Mn2+ 3d splitting, radial / Gaussian: 0.1683 / 0.1682 hartree
Mn2+ total energy, radial / Gaussian: -1147.7690 / -1147.7483 hartree
Fixed reference densities, 3d moment 5; r in bohr, densities bohr^-3,
B = LSDA v_dn - v_up in hartree
r      nv       nc       m/nv   m/(nv+nc) B_omit  B_kept
0.504  0.98757  2.72504  0.970  0.258     0.7166  0.2375
0.765  0.55451  1.45300  0.972  0.269     0.5753  0.1980
0.986  0.29083  0.65502  0.997  0.307     0.5179  0.1719
1.478  0.07992  0.07236  0.899  0.472     0.2181  0.1348
2.015  0.03024  0.00577  0.585  0.491     0.0884  0.0790
2.944  0.00856  0.00008  0.242  0.240     0.0208  0.0206
3d-averaged m/nv: 0.870
3d-averaged m/(nv+nc): 0.331
first-order 3d splitting, core omitted: 0.4228 hartree = 11.50 eV
first-order 3d splitting, core kept: 0.1532 hartree = 4.17 eV
Self-consistent results; energies in eV, radius in bohr
3d moment 1: e_up, e_dn, e_dn-e_up, field average, spin energy, <r> of 3d dn
  all-electron       -7.650   -6.798    0.852    0.857   -0.213   1.228
  core kept in xc    -7.646   -6.798    0.848    0.853   -0.212   1.228
  core omitted       -8.148   -6.202    1.946    1.995   -0.486   1.259
  field error, core kept in xc: -0.004 eV = -0.5 percent
  field error, core omitted: 1.138 eV = 132.7 percent
3d moment 5: e_up, e_dn, e_dn-e_up, field average, spin energy, <r> of 3d dn
  all-electron       -8.580   -4.372    4.209    4.336   -5.299   1.339
  core kept in xc    -8.521   -4.337    4.184    4.308   -5.272   1.341
  core omitted       -9.395    0.217    9.612   12.451  -12.228   6.084
  field error, core kept in xc: -0.028 eV = -0.7 percent
  field error, core omitted: 8.115 eV = 187.2 percent
done: every assertion held
```
